\section*{Zero-failure lower bound on Weibull characteristic lifetime with known slope, part 2}

A test holds $N$ nominally identical, independently failing devices under the same constant stress for a time $T$, and none fails (a clean test). Lifetimes follow a Weibull law with known slope $\beta$ and unknown characteristic lifetime $\eta$. The probability of surviving beyond time $t$ is
\begin{equation}
S(t)=\exp\!\left[-\left(\frac{t}{\eta}\right)^{\beta}\right],\qquad \eta>0,\ \beta>0 .
\label{eq:S}
\end{equation}
The density of lifetimes is $f=-dS/dt$, and its integral up to $T$ is $F$, the probability that a given device fails during the test. The probability of a clean test,
\begin{equation}
P_0(\eta)=(1-F)^N=\exp\!\left[-N\left(\frac{T}{\eta}\right)^{\beta}\right],
\label{eq:P0}
\end{equation}
rises strictly with $\eta$ and equals the permitted risk $\alpha$ at
\begin{equation}
\eta_L=T\left[\frac{N}{\ln(1/\alpha)}\right]^{1/\beta}.
\label{eq:main}
\end{equation}
The rule asserts $\eta\ge\eta_L$ after a clean test and nothing otherwise. A false assertion requires $\eta<\eta_L$, where $P_0(\eta)<\alpha$, so the confidence level is $1-\alpha$. A prior flat in $\eta^{-\beta}$ also gives posterior probability $\alpha$ to lifetimes below $\eta_L$.

Whatever the lifetime law, the probability $s$ that one device survives the test has the lower bound
\begin{equation}
s\ge\alpha^{1/N}.
\label{eq:floor}
\end{equation}
The time $t_p$ by which a fraction $p$ has failed has the lower bound
\begin{equation}
t_{p,L}=T\left[\frac{-N\ln(1-p)}{\ln(1/\alpha)}\right]^{1/\beta}.
\label{eq:tp}
\end{equation}

The example takes $N=60$, $T=1000$ h, $\beta=1.5$, $\alpha=0.10$ and $p=0.1\%$, for 2.5 nm SiO$_2$ at 2.8 V and 398 K. Times are in hours.

Further symbols are the target lifetime $\eta_*$; the probability $\alpha'$ that an estimated slope range misses the true slope; the true number of failures $R$; voltage $V$ and its exponent $n$; absolute temperature $\Theta$, activation energy $E$ and Boltzmann constant $k$; the median $m$ of the lifetime parameter, its bound $m_L$, the standard deviation $\sigma$ of $\ln\eta$ and a standard normal variable $z$; $v=-\beta\sigma z$; $a=N(T/m)^{\beta}$; the average $\overline{P_0}$ of the clean-test probability over a common $z$, equal to $\alpha$ at $a=a_*$; and the defect probability $\phi$.

\section{A worked case and the limits of the model}

In what follows, $N$ devices are tested for a time $T$ without failure, $\beta$ is the Weibull slope, $\alpha$ is the permitted risk, and $\eta$ is the characteristic lifetime, at which a fraction $1/e$ survives. The probability of a clean test is $P_0=\exp[-N(T/\eta)^{\beta}]$. The first half gave the lower bounds on $\eta$ and on the time $t_p$ at which a fraction $p$ has failed:
\begin{equation}
\eta_L=T\left[\frac{N}{\ln(1/\alpha)}\right]^{1/\beta},\qquad
t_{p,L}=T\left[\frac{-N\ln(1-p)}{\ln(1/\alpha)}\right]^{1/\beta}.
\label{eq:recall}
\end{equation}

Consider small capacitors of one fixed area with a gate oxide of SiO$_2$, 2.5 nm thick, stressed at 2.8 V and 398 K. The slope is taken as $\beta=1.5$. Sixty capacitors run for 1000 h, and the assumed outcome is that none breaks down. The risk is $\alpha=0.10$, so that $\ln(1/\alpha)=2.3026$ and $N/\ln(1/\alpha)=26.058$. Then
\begin{equation}
\eta_L=1000\ \mathrm{h}\times 26.058^{1/1.5}=1000\ \mathrm{h}\times8.789=8789\ \mathrm{h},
\end{equation}
or about 1.0 year. A root search for the lifetime at which a clean test has probability $\alpha$, made with the numerically integrated density, also gives 8789 h. The four digits serve this comparison; the uncertainties discussed below leave about one of them meaningful for a real device.

The part of this result that needs no Weibull law is modest. A device survives 1000 h with probability at least $0.10^{1/60}=0.9624$, which means that at most 3.76\% of such devices fail within the test duration, at 90\% confidence. The step from there to 8789 h is made by the slope. So is the step in the other direction. For $p=0.1\%$, $-\ln(1-p)$ is 0.0010005, the bracket in \eqref{eq:recall} is $26.058\times0.0010005=0.02607$, and $t_{p,L}=1000\ \mathrm{h}\times0.02607^{1/1.5}=87.9$ h.

The risk was tested on 100000 simulated tests of 60 devices each. With the true lifetime set equal to $\eta_L$, a fraction 0.0991 of them came out clean, against the expected 0.10. With $\eta=0.9\,\eta_L$ the assertion is false, and it was made in a fraction 0.0658; the formula gives $\exp(-2.3026/0.9^{1.5})=0.0674$. If the bolder value $1.2\,\eta_L$ is asserted while $\eta=1.1\,\eta_L$, the false fraction is 0.1347, above the permitted risk, where the formula gives 0.136. The statistical standard error of each fraction is about 0.001. All three lie slightly low, and they are not independent, because the same simulated first failures were rescaled for each case.

These fractions also matter for planning. A product whose true lifetime equals the bound has only a 10\% chance of a clean test. In general, substituting $NT^{\beta}=\eta_L^{\beta}\ln(1/\alpha)$ in $P_0$ gives
\begin{equation}
P_0(\eta)=\exp\!\left[-\left(\frac{\eta_L}{\eta}\right)^{\beta}\ln\frac1\alpha\right]
=\alpha^{(\eta_L/\eta)^{\beta}} .
\end{equation}
The chance of success approaches one when $\eta$ is much larger than the lifetime to be demonstrated. A failure in the test therefore does not show that $\eta<\eta_L$; it means that this rule makes no assertion.

To support a target $\eta_*$, the bound must satisfy $\eta_L\ge\eta_*$. Raising both sides to the power $\beta$ and solving for $N$,
\begin{equation}
N\ge\ln\frac1\alpha\left(\frac{\eta_*}{T}\right)^{\beta},
\end{equation}
and the smallest integer that satisfies this is the sample size. For $\eta_*=10000$ h and $T=1000$ h the right side is $2.3026\times10^{1.5}=72.8$, so 73 devices are needed. For $T=500$ h it is $2.3026\times20^{1.5}=205.95$, so 206 are needed. An explicit search over $N$ gives the same two integers. Apart from rounding, $NT^{\beta}$ is fixed, and the device time $NT$ varies as $T^{1-\beta}$. For $\beta>1$ and a fixed target, a longer test of fewer devices therefore costs less device time, unless the rounding of $N$ to an integer, which matters most for a few devices, reverses the order: here 73000 device-hours against 103000. For $\beta=1$ the two plans would cost the same apart from rounding.

The assumption of a known slope deserves the closest look. The logarithm of the bound is $\ln\eta_L=\ln T+\beta^{-1}\ln[N/\ln(1/\alpha)]$. Differentiating with respect to $\beta$ at fixed $N$, $T$ and $\alpha$,
\begin{equation}
\frac{d\ln\eta_L}{d\beta}=-\frac{1}{\beta^{2}}\ln\frac{N}{\ln(1/\alpha)} .
\end{equation}
In the example this is $-\ln(26.058)/2.25=-1.449$. The same step applied to $t_{p,L}$ gives
\begin{equation}
\frac{d\ln t_{p,L}}{d\beta}=-\frac{1}{\beta^{2}}\ln\frac{-N\ln(1-p)}{\ln(1/\alpha)},
\end{equation}
which is $-\ln(0.02607)/2.25=+1.621$. The signs differ because the two bounds lie on opposite sides of the test duration. All the Weibull curves that a clean test places at the limit pass through the same survival probability at $T$. A steeper curve through that point reaches $1/e$ sooner and reaches a small failed fraction later. The derivative vanishes when the bound equals $T$.

If $\beta$ is known only to lie between 1.3 and 1.7, the two ends give
\begin{align}
\beta=1.3:&\quad \eta_L=12280\ \mathrm{h}\ (+39.7\%),\quad t_{p,L}=60.5\ \mathrm{h}\ (-31.2\%),\\
\beta=1.7:&\quad \eta_L=6806\ \mathrm{h}\ (-22.6\%),\quad t_{p,L}=117.0\ \mathrm{h}\ (+33.1\%),
\end{align}
with changes relative to the values at $\beta=1.5$. The cautious choice for $\eta$ is the largest slope in the range, and for the 0.1\% time it is the smallest. The smaller of the two end values keeps the risk at or below $\alpha$ for any slope in the range. Each bound varies monotonically with $\beta$, so this end value does not exceed the bound that belongs to the true slope, and it can be false only when that bound would also be false. If the range of slopes is itself an estimate that misses the true slope with probability $\alpha'$, the total risk is at most $\alpha+\alpha'$, since a false assertion requires at least one of two events with these probabilities.

The model also takes for granted that every failure is seen. In a thin oxide the first breakdown can be soft, with a rise in current small enough to escape notice. Suppose that at most one breakdown was missed. A record without failures then implies that the true number $R$ of failures is 0 or 1, and a bound that holds however likely the miss is must rest on
\begin{equation}
P(R\le1)=(1-F)^N+NF(1-F)^{N-1},
\end{equation}
where $F=1-\exp[-(T/\eta)^{\beta}]$. The first term is the chance of no failure; the second counts the $N$ ways in which one given device fails and the others survive. In the derivative with respect to $F$ the terms $\mp N(1-F)^{N-1}$ cancel, which leaves
\begin{equation}
\frac{dP(R\le1)}{dF}=-N(N-1)F(1-F)^{N-2}<0 .
\end{equation}
The probability therefore rises with $\eta$, and the earlier argument applies with $P(R\le1)=\alpha$ as the condition. Its solution is 6162 h, which is 29.9\% below $\eta_L$. As a check by hand, $60\,(1000/6162)^{1.5}=3.92$, so the first term is $e^{-3.92}=0.020$. The second is larger by the factor $NF/(1-F)=4.05$, and the sum is $0.020\times5.05=0.10$.

Errors in the stress conditions shift the bound directly. Take the lifetime to vary with voltage as $V^{-n}$ with $n=40$. If the true voltage was lower than stated by 0.010 V, the test was milder than believed, and the bound obtained belongs to 2.79 V. At 2.80 V it must be multiplied by $(2.79/2.80)^{40}=0.867$, a change of $-13.3\%$. For temperature, take a lifetime proportional to $\exp(E/k\Theta)$, with absolute temperature $\Theta$, Boltzmann constant $k$ and activation energy $E=0.6$ eV. If the devices were in truth 2 K cooler than stated, the factor is
\begin{equation}
\exp\!\left[\frac{E}{k}\left(\frac{1}{398\ \mathrm{K}}-\frac{1}{396\ \mathrm{K}}\right)\right]=0.915,
\end{equation}
a change of $-8.5\%$. Errors of the opposite sign would make the stated bound cautious.

Real devices do not share one value of $\eta$. Let the lifetime parameter of a device be $m\,e^{\sigma z}$, where $m$ is its median and $z$ a standard normal variable. A thickness spread of 0.03 nm and a sensitivity of 10 per nm in $\ln\eta$ give $\sigma=0.30$. The effect depends on whether $z$ differs from device to device or is common to the lot.

For independent $z$, the probability that a device fails during the test is, to leading order in the small quantity $(T/m)^{\beta}$, the average of $(T/m)^{\beta}e^{-\beta\sigma z}$. Completing the square in the normal integral gives
\begin{equation}
\int_{-\infty}^{\infty}\frac{dz}{\sqrt{2\pi}}\,e^{-z^2/2-\beta\sigma z}
=e^{\beta^2\sigma^2/2}\int_{-\infty}^{\infty}\frac{dz}{\sqrt{2\pi}}\,e^{-(z+\beta\sigma)^2/2}
=e^{\beta^2\sigma^2/2}.
\end{equation}
The condition for the bound on the median becomes $N(T/m_L)^{\beta}e^{\beta^2\sigma^2/2}=\ln(1/\alpha)$, hence $m_L=\eta_L e^{\beta\sigma^2/2}$. The factor is $e^{0.0675}=1.070$. The full average gives 9376 h, a rise of 6.7\%. At a given median, the weak devices add more failures than the strong ones remove, so a clean test says more about the median. Neglecting this spread is cautious for the median. It is not so for the 0.1\% time of the whole population: to leading order the spread drops out of that bound, and beyond it the bound is lowered slightly, from 87.9 h to 87.7 h at this $\sigma$, and more for a wider spread.

For a common $z$, all $N$ devices are strong or weak together. With $a=N(T/m)^{\beta}$, the probability of a clean test is the average of $\exp(-a\,e^{-\beta\sigma z})$. Writing $v=-\beta\sigma z$ and expanding $\exp(-a\,e^{v})$ to second order in $v$, whose mean is zero and whose mean square is $\beta^2\sigma^2$,
\begin{equation}
\overline{P_0}\simeq e^{-a}\left[1+\tfrac12\beta^2\sigma^2\,(a^2-a)\right].
\end{equation}
For $a>1$ the correction is positive. At $m=\eta_L$ one has $a=\ln(1/\alpha)=2.3026$, and the expansion gives 0.130; the full average is 0.1261, above the permitted 0.10. A lot can pass because it happens to be a good one. The bound on the median over lots falls to 8076 h, a change of $-8.1\%$. This relative change does not depend on $N$: the condition $\overline{P_0}=\alpha$ fixes $a$ at some value $a_*$, and $m_L/\eta_L=[\ln(1/\alpha)/a_*]^{1/\beta}$. More devices from the same lot do not remove it. For the $\eta$ of the tested lot itself, $z$ is a fixed number and the original bound stands.

Defects act differently again. Let each device carry, with probability $\phi$ and independently, a defect that makes it fail before $T$. The chance of a clean test becomes $(1-\phi)^N P_0$, which is smaller than $P_0$, so the bound on the intrinsic $\eta$ remains valid. With $\phi=1\%$ and $\eta=\eta_L$, the simulated clean fraction is 0.0540, against $0.547\times0.10=0.0547$. But the factor $0.99^{60}=0.547$ also means that such a defective share is absent from the sample in more than half of all tests. The share exceeds 0.1\%, so if enough of the defective devices fail early in the test, they set the 0.1\% failure time of the whole population, which may then lie far below 87.9 h. That number holds for the intrinsic population.

Set beside real gate oxides, the parameters are rough. A slope between about 1 and 2, a steep power law in voltage and an apparent activation energy of some tenths of an electronvolt are reasonable for SiO$_2$ near this thickness. The ratio of gate voltage to thickness, 11.2 MV/cm, is a stress value, high compared with normal use, and it is not the field in the oxide, which also depends on the flat-band voltage, the polarity and the band bending in gate and substrate; for the usual doped polysilicon gates on silicon the ratio overstates that field. The clean outcome was assumed, not measured, and whether real capacitors would reach it depends on their area and processing. Of the errors examined here, a slope at the upper end of its range and one missed breakdown lower the bound on $\eta$ the most, by 22.6\% and 29.9\%. Nothing in the calculation extends the bound to use voltage. That requires an acceleration law, whose uncertainty must be added. The numerical output that follows lists the values used.

\section*{Numbers as computed}
\begin{verbatim}
Oxide thickness: 2.5 nm
Gate voltage: 2.8 V
Gate voltage / thickness: 11.2 MV/cm
Test temperature: 398 K
Devices N: 60
Duration T: 1000 h
Weibull slope beta: 1.50
Risk alpha: 0.10
ln(1/alpha): 2.3026
N/ln(1/alpha): 26.058
eta_L/T: 8.789
Bound eta_L: 8789 h
Bound eta_L: 1.003 years
eta_L by root search: 8789 h
Lower bound on S(T): 0.9624
Upper bound on F(T): 3.76 %
Failure fraction p: 0.1 %
Bound on t_p: 87.9 h
Simulated tests: 100000
Zero-failure rate at eta = eta_L: 0.0991
False claims at eta = 0.9 eta_L: 0.0658
False claims, claim 1.2 eta_L, eta = 1.1 eta_L: 0.1347
d ln(eta_L)/d beta: -1.449
d ln(t_p bound)/d beta: 1.621
Target eta: 10000 h
Devices needed at 1000 h: 73
Devices needed at 500 h: 206
Posterior mass below eta_L, flat prior: 0.1000
eta_L for beta 1.3: 12280 h (+39.7 %)
eta_L for beta 1.7: 6806 h (-22.6 %)
t_p bound for beta 1.3: 60.5 h (-31.2 %)
t_p bound for beta 1.7: 117.0 h (+33.1 %)
One missed failure: 6162 h (-29.9 %)
Voltage power-law exponent: 40
Voltage low by 0.010 V: -13.3 %
Activation energy: 0.6 eV
Temperature low by 2 K: -8.5 %
Thickness standard deviation: 0.03 nm
d ln(eta)/d thickness: 10 per nm
Standard deviation of ln(eta): 0.30
Independent spread, median bound: 9376 h (+6.7 %)
Shared spread, median bound: 8076 h (-8.1 %)
Zero-failure chance, shared spread, median eta_L: 0.1261
Defective share: 1.0 %
Chance that no defective device is sampled: 0.547
Zero-failure rate at eta_L with defects: 0.0540
\end{verbatim}
